# Quarter-power coarsening of strained islands by surface diffusion

## What the result decides

Suppose that islands have been measured after one anneal and the radius after a longer one is needed. The calculation has to fix which power of the radius grows linearly in time, and with what slope. For islands that exchange atoms by surface diffusion, with fast attachment at their edges, the power is the fourth:

$$R_c^4(t)=R_c^4(0)+\frac{27}{64}Kt,\qquad K=\frac{2\pi D\Omega n_0\ell}{3c_V\Lambda}. \tag{1}$$

Here $R_c$ is the critical base radius, at which an island neither grows nor shrinks; $D$ is the adatom diffusivity, $\Omega$ the atomic volume and $n_0$ the adatom density in equilibrium with a very large island. The capillary length $\ell$, the volume coefficient $c_V$ and the diffusion logarithm $\Lambda$ are derived below. The initial term matters: $R\propto t^{1/4}$ holds once $R_c^4(t)\gg R_c^4(0)$.

To test the power on data without fitting the initial radius, take the times $t_1,t_2,t_3$ at which the mean radius reaches $R_1,\rho R_1,\rho^2R_1$. If $R^m=\text{const}+bt$, then $t_2-t_1=R_1^m(\rho^m-1)/b$ and $t_3-t_2=\rho^mR_1^m(\rho^m-1)/b$, so

$$m=\frac{\ln[(t_3-t_2)/(t_2-t_1)]}{\ln\rho}. \tag{2}$$

## Island energy

Deposition and desorption are absent. All islands have the same shape, a spherical cap of base radius $R$ and height $H=\eta R$ with $\eta$ fixed. The sphere has radius $\varrho=(R^2+H^2)/(2H)$. Integrating slices downward from the apex gives

$$V=\int_0^H\pi(2\varrho z-z^2)\,dz=\pi\varrho H^2-\frac{\pi H^3}{3}=\frac{\pi H(3R^2+H^2)}{6}=c_VR^3,$$

with $c_V=\pi\eta(3+\eta^2)/6$. The curved area is $2\pi\varrho H=\pi(1+\eta^2)R^2$. The island replaces an area $\pi R^2$ of wetting film. If cap and film have the same surface energy $\gamma$ and the buried interface adds nothing, the excess surface energy is $G_s=\pi\gamma\eta^2R^2$.

Strain adds an elastic energy. Linear elasticity of an isolated island on a deep substrate contains no length of its own. Enlarging the island by a factor $s$ enlarges all displacements by $s$, leaves the strains unchanged, and multiplies the energy by $s^3$. Hence $G_{el}=wV$, with $w$ independent of size.

The chemical potential is the energy change per added atom at fixed shape:

$$\mu=\Omega\frac{d(G_s+G_{el})/dR}{dV/dR}=\Omega w+\Omega\frac{2\pi\gamma\eta^2R}{3c_VR^2}
=\Omega w+\frac{g\gamma\Omega}{R},\qquad g=\frac{4\eta}{3+\eta^2}.$$

Strain therefore shifts every island equally. It alters $n_0$, and so the speed, but exchange between islands is driven by the capillary term. This separation fails if the shape or composition depends on size. Nothing in these two energies holds $\eta$ fixed: $G_s/V$ falls as $1/R$ while $w$ falls as the cap steepens, so the smooth cap of lowest energy steepens as it grows. Fixed shape is an assumption, and it needs another cause, such as facets.

## Adatom exchange

For dilute adatoms the chemical potential is a constant plus $k_BT\ln n$. Equilibrium at an island edge gives

$$n(R)=n_0e^{\ell/R}\simeq n_0\left(1+\frac{\ell}{R}\right),\qquad \ell=\frac{g\gamma\Omega}{k_BT},$$

for $\ell\ll R$. Small islands hold a denser adatom gas around them and feed the large ones.

Between the edge and a screening radius $\xi$, where the density takes its mean value $\bar n$, steady diffusion obeys $(1/r)\,d(r\,dn/dr)/dr=0$. Thus $r\,dn/dr$ is a constant $b$, and $n=n(R)+b\ln(r/R)$. Setting $n(\xi)=\bar n$ fixes $b$, and the inward current is

$$J=2\pi RD\left.\frac{dn}{dr}\right|_R=2\pi Db=\frac{2\pi D[\bar n-n(R)]}{\Lambda},\qquad\Lambda=\ln\frac{\xi}{R}.$$

The perimeter factor $R$ has cancelled against the gradient, which is proportional to $1/R$; a logarithm is left. I take $\xi=(\pi N)^{-1/2}$, with $N$ the number of islands per area, so that each island owns a disc of radius $\xi$. This is a mean-field choice. In the law (1) all islands are given the same constant $\Lambda$.

Define $R_c$ by $\bar n=n_0(1+\ell/R_c)$. Then $\bar n-n(R)=n_0\ell(1/R_c-1/R)$. Each arriving atom adds $\Omega$, so $3c_VR^2\,dR/dt=\Omega J$, and

$$\frac{dR}{dt}=\frac{K}{R^2}\left(\frac1{R_c}-\frac1R\right), \tag{3}$$

with $K$ as in (1). If the adatom gas stores negligible material, the total island volume is constant. Then $\sum R^2\,dR/dt=0$, which gives $1/R_c=\langle1/R\rangle$.

The exponent can now be read off. With all radii scaling together, the right side of (3) is of order $K/R^3$, so $R^3\,dR/dt\sim K$ and $R^4\sim Kt$. Two powers of $R$ come from converting volume to radius, one from capillarity, and one from integration over time.

For a numerical population, $y=R^4$ is a convenient variable: (3) becomes $dy/dt=4K(R/R_c-1)$, which stays finite as an island disappears.

### Slow attachment: the other limit

Let atoms attach with velocity $k_a$, so that $J=2\pi Rk_a[n_{edge}-n(R)]$. The diffusion current is $J=2\pi D(\bar n-n_{edge})/\Lambda$. Solving each for its density difference and adding gives

$$\bar n-n(R)=\frac{J}{2\pi D}\left(\Lambda+\frac{D}{k_aR}\right).$$

Equation (3) requires $D/(k_aR)\ll\Lambda$. In the opposite limit $J=2\pi Rk_a[\bar n-n(R)]$, and

$$\frac{dR}{dt}=\frac{K_a}{R}\left(\frac1{R_c}-\frac1R\right),\qquad K_a=\frac{2\pi k_a\Omega n_0\ell}{3c_V},$$

so $R^2\,dR/dt\sim K_a$ and $R^3\sim K_at$. Since $D/(k_aR)$ falls as islands grow, a population can pass from the cubic law to the quartic one.

## The factor 27/64

Dimensions leave the prefactor open. Write $u=R/R_c$ and $\kappa=(R_c^3/K)\,dR_c/dt$. Differentiating $u$ and using (3),

$$\frac{du}{dt}=\frac1{R_c}\frac{dR}{dt}-\frac{u}{R_c}\frac{dR_c}{dt}
=\frac{K}{R_c^4}\left[\frac{u-1}{u^3}-\kappa u\right].$$

Since $d\ln R_c/dt=\kappa K/R_c^4$, division gives

$$\frac{du}{d\ln R_c}=\frac{u-1}{\kappa u^3}-u. \tag{4}$$

In a self-similar state $\kappa$ is constant. The right side of (4) vanishes where $\kappa=q(u)=(u-1)/u^4$. Because $q'(u)=(4-3u)/u^5$, the largest value of $q$ lies at $u=4/3$ and equals $(1/3)(81/256)=27/256$.

- If $\kappa>27/256$, (4) is negative for every $u$. Each island of a finite population then vanishes at some finite $R_c$, and the volume is lost.
- If $\kappa<27/256$, there are two stationary points. The lower is unstable and the upper stable. Islands above the lower point gather at the upper one without disappearing. Their radii grow with $R_c$, and so does their total volume, without limit.

A distribution with a smooth tail has islands above the lower point, so both alternatives contradict constant volume. The limiting value is $\kappa=27/256$. Then $R_c^3\,dR_c/dt=27K/256$, and multiplying by 4 and integrating gives (1). The second argument fails if the population has a sharp upper edge. The edge need not start at the lower stationary point; $\kappa$ and the edge adjust until it sits there. Radii spread uniformly up to a largest value end with the edge at $u=7/6$ and $\kappa=q(7/6)=0.090$, 15% below $27/256$, though the fourth power remains. The factor 27/64 thus presupposes a smooth tail.

### Size distribution

At the limiting $\kappa$, $du/d\ln R_c=-v(u)$ with

$$v(u)=\frac{u^4-\frac{256}{27}(u-1)}{u^3}
=\frac{(u-\frac43)^2(u^2+\frac83u+\frac{16}3)}{u^3}.$$

Self-similarity and constant volume require $NR_c^3$ to be constant, so the number density in $u$ is proportional to $R_c^{-3}p(u)$. Conservation of islands along the $u$ axis gives $-3p-d(vp)/du=0$. Let $S(u)$ be the fraction of islands above $u$, so $p=-dS/du$. Integrating from $u$ to $4/3$, where $vp$ vanishes, gives $vp=3S$. Hence $-S'/S=3/v$ and

$$S(u)=\exp\left[-3\int_0^u\frac{x^3\,dx}{(\frac43-x)^2(x^2+\frac83x+\frac{16}3)}\right],\qquad0\le u<\tfrac43.$$

Quadrature gives $\langle u\rangle=1.034$, a standard deviation of 0.157 and $\langle u^3\rangle=1.176$. It also gives $\langle1/u\rangle=1.00000$, as volume conservation demands. A measured mean radius is therefore 3.4% larger than $R_c$ in this state.

Two populations were evolved island by island with (3). The first had 20,000 islands with radii at evenly spaced quantiles of the distribution $S(u)$. When 7.5% remained, (2) had given $m=3.999$, the growth rate was 0.9986 of the predicted one, and the cumulative distribution differed from the initial one by at most 0.0012. The second began as a Gaussian of relative width 0.2. With 2% of its islands left, it still showed $m=4.17$ and a rate 13% above the limit when taken from the mean radius with the ratio 1.034, and slightly less for $R_c$ itself. A real population may thus lose most of its islands before the factor 27/64 becomes accurate. The sign of the excess agrees with (4): islands initially above $u=4/3$ can pass below it if $\kappa$ exceeds 27/256.

## Example: germanium domes on silicon (001)

The inputs are rough typical values for an anneal at 873 K, and digits beyond the second only make the arithmetic reproducible: $k_BT=0.0752$ eV, $\gamma=6.242$ eV/nm² (1.0 J/m²), $\Omega=0.0227$ nm³ and $\eta=0.40$. The diffusion prefactor is $10^{-3}$ cm²/s with a migration energy of 0.70 eV; the site density is 6.8 nm⁻² with an adatom formation energy of 0.50 eV. The start is a self-similar population with $R_c=20$ nm and $N=10^{10}$ cm⁻².

The shape gives $c_V=0.662$ and $g=0.506$. The Boltzmann factors give $D=9.10\times10^6$ nm²/s and $n_0=8.83\times10^{-3}$ nm⁻². Then

$$\ell=\frac{0.506\times6.242\times0.0227}{0.0752}=0.954\ \text{nm},\qquad
\Lambda=\ln\frac{56.4}{20}=1.037,$$

$$K=\frac{2\pi(9.10\times10^6)(0.0227)(8.83\times10^{-3})(0.954)}{3(0.662)(1.037)}
\simeq5.31\times10^3\ \text{nm}^4/\text{s}.$$

After 600 s, $R_c^4=1.60\times10^5+0.4219\times5307\times600=1.50\times10^6$ nm⁴, so $R_c=35.0$ nm and the mean radius is 36.2 nm. The density has fallen to $10^{10}(20/35.0)^3\simeq1.9\times10^9$ cm⁻². After one hour $R_c=53.5$ nm and the density is $5.2\times10^8$ cm⁻². These figures assume islands free of misfit dislocations. Germanium domes of this size may already contain them, so the later values show what the law gives and are not a forecast for a real sample. Doubling $R_c$ from 20 nm takes $15\times1.60\times10^5/(0.4219\times5307)\simeq1070$ s; the next doubling takes 16 times as long.

Three approximations are good here. The diffusion time $\xi^2/D=3.5\times10^{-4}$ s is far below $R_c^4(0)/K=30$ s. The adatom gas holds $3\times10^{-4}$ of the atoms in the islands. Exchange is driven by density differences, and $e^a-e^b\simeq(a-b)[1+(a+b)/2]$ with $a=\ell/R$ and $b=\ell/R_c$. Linearizing the exponential therefore neglects a fraction of about $\ell/R$ of these differences, or 4.8% at 20 nm; it fails for islands about to vanish, which hold little volume.

### The logarithm

Since $N\propto R_c^{-3}$, $\xi\propto R_c^{3/2}$, and at the critical radius $\Lambda=\Lambda_0+\frac12\ln(R_c/R_c(0))$. It rises from 1.04 to 1.32 as $R_c$ goes from 20 to 35 nm. Using this common logarithm,

$$\int R_c^3\Lambda\,dR_c=\frac{R_c^4\Lambda}{4}-\frac{R_c^4}{32},$$

because $d\Lambda/dR_c=1/(2R_c)$. Setting the increase of this expression equal to $(27/256)K\Lambda_0t$ gives a mean radius near 35.0 nm at 600 s, against 36.2 nm at constant $\Lambda$. Far from the initial state the same integral gives an apparent power $d\ln t/d\ln R_c=4/[1-1/(8\Lambda)]$, or 4.4 at $\Lambda=1.32$. A fitted power slightly above 4 is thus compatible with surface diffusion.

A population run in which every island had its own $\ln(\xi/R)$ gave 36.0 nm. The common logarithm thus lowers the radius by 1.2 nm, and individual logarithms restore 1.0 nm of this. The near agreement with constant $\Lambda$ has been found for this example only.

The choice of $\xi$ matters more. With $\Lambda$ near 1, multiplying $\xi$ by 1.5 adds 0.41 to $\Lambda$ and lowers $K$ by 28%. The islands initially cover $\langle u^2\rangle(20/56.4)^2\simeq14\%$ of the surface, with $\langle u^2\rangle=1.034^2+0.157^2=1.09$, so mean field is an estimate here.

## Strain beyond the common shift

To size $w$ and the interaction between islands, take small slopes and equal elastic constants in film and substrate, with Young modulus $E$ and Poisson ratio $\nu$. A film of thickness $h$ under equal biaxial stress $\sigma$ pulls on the substrate with force $\sigma\nabla h$ per area. For $h=h_0\cos kx$ this is a shear traction of amplitude $T=\sigma kh_0$ up to sign.

In the substrate, $y<0$, the stress function $\phi=(T/k)\,y\,e^{ky}\cos kx$ satisfies the biharmonic equation. At the surface it gives $\sigma_{yy}=\phi_{xx}=0$, $\sigma_{xy}=-\phi_{xy}=T\sin kx$ and $\sigma_{xx}=\phi_{yy}=2T\cos kx$. In plane strain $\epsilon_{xx}=(1-\nu^2)\sigma_{xx}/E$ there, so the surface displacement is $2(1-\nu^2)T\sin kx/(Ek)$. The stored energy is half the mean product of traction and displacement, $(1-\nu^2)T^2/(2Ek)$. The film, whose stress stays at $\sigma$ to leading order, gives up the full mean product of traction and displacement, which is twice this amount. The net change per area is therefore

$$-\frac{(1-\nu^2)T^2}{2Ek}=-Bk\langle h^2\rangle,\qquad B=\frac{(1-\nu^2)\sigma^2}{E},\quad\langle h^2\rangle=\frac{h_0^2}2.$$

Summing over wavevectors gives $U=-B\int k|h_{\mathbf k}|^2d^2k/(2\pi)^2$. For profiles of one shape, $h_{\mathbf k}$ scales as $R^3$ at fixed $kR$, so $U\propto R^{-3}R^6=R^3$, as the general argument requires.

With the equally rough inputs $E=103$ GPa, $\nu=0.26$ and misfit 0.042, the flat film stores 34.8 meV/atom, and the dome shape relaxes 24.3 meV/atom. The second value is too large, since the edge slope of about 44° is not small: linear elasticity solved for the full cap, with equal elastic constants, gives about 19 meV/atom. The corresponding factors in $n_0$ relative to unrelaxed film are $e^{-24.3/75.2}=0.72$ and about 0.77. The formation energy of 0.50 eV is taken to include this effect already.

For two distant islands the cross term needs the transform of $k$. Differentiating $\int e^{-\epsilon k+i\mathbf k\cdot\mathbf d}k^{-1}d^2k/(2\pi)^2=(2\pi)^{-1}(\epsilon^2+d^2)^{-1/2}$ twice in $\epsilon$ and letting $\epsilon\to0$ gives $-1/(2\pi d^3)$. The interaction is thus $+BV_1V_2/(\pi d^3)$, a repulsion. Summed over a square array at the initial density, it raises $\mu$ by 0.79 meV/atom, 22% of the capillary term of 3.59 meV/atom at 20 nm. The finite extent of the islands, left out of this point formula, raises these figures to about 0.83 meV/atom and 23%. A shift common to all islands cancels from the exchange; differences between neighbourhoods do not. They compete with the differences in the capillary term between islands, which for most islands are only a fraction of the term itself. Their size is not computed here. At constant volume the repulsion scales as $VN^{3/2}\propto R_c^{-3/2}$, so its ratio to capillarity falls as $R_c^{-1/2}$.

## Use for real samples

Annealed germanium islands change shape, take up silicon and have facets with different surface energies. The model's radii are therefore estimates, and the largest uncertainty sized here is in $Dn_0$. Lowering the sum of migration and formation energies by 0.1 eV multiplies $K$ by 3.8, which moves $R_c$ at 600 s from 35 to about 48 nm. A cap surface energy 5% above that of the film changes $G_s/(\pi\gamma R^2)$ from $\eta^2$ to $\eta^2+0.05(1+\eta^2)$ and multiplies $K$ by 1.36.

At fixed $n_0$ and $\Lambda$, $K\propto g/c_V=24/[\pi(3+\eta^2)^2]$, so $K$ is merely 8% larger for $\eta=0.2$ than for $\eta=0.4$. This compares populations of equal base radius, and leaves out the change of $n_0$ caused by their different strain relaxation. A mixture of the two shapes is another matter. The small-slope formula, roughly proportional to $\eta$, would put the difference in relaxation at 12 meV/atom. Full elasticity gives about 11 and 19 meV/atom for $\eta=0.2$ and $0.4$, so the shapes differ by about 8 meV/atom, more than twice the capillary term. Composition matters too. With 30% silicon and the misfit reduced in proportion, the elastic energy left in island and substrate together, which is the flat-film value minus the relaxation of about 19 meV/atom, is multiplied by $0.7^2$ and falls from about 15.5 to about 7.6 meV/atom. This change also exceeds the capillary term, and mixing alters the chemical potential of germanium as well. If shape or composition varies between islands, these differences can dominate the exchange, and (1) should not be used to extrapolate. It applies to an anneal during which one shape and one composition prevail, the islands stay free of dislocations, attachment is fast, and the total island volume stays constant. A dislocation changes the strain energy of its island, and with it the chemical potential, so the strain term is no longer common to all when only some islands contain one. The remaining values are in the numerical output.

## Numbers as computed

```
Selected kappa (numerical maximum): 0.105469
Largest scaled radius u: 1.3333
Mean radius / critical radius: 1.0338
Mean of 1/u: 1.00000
Standard deviation of u: 0.1571
Mean of u^3: 1.1764
Scaling start: growth power m = 3.999
Scaling start: rate / (27/64) = 0.9986
Scaling start: fraction left = 0.0750
Scaling start: largest CDF gap = 0.0012
Gaussian start: growth power m = 4.171
Gaussian start: rate / (27/64) = 1.1285
Gaussian start: fraction left = 0.0200
Temperature: 873 K
Thermal energy kT: 0.0752 eV
Surface energy: 6.242 eV/nm2 (= 1.0 J/m2)
Atomic volume: 0.0227 nm3
Height / base radius: 0.40
Volume coefficient cV: 0.6618
Capillary coefficient g: 0.5063
Diffusion prefactor: 1.0e-03 cm2/s
Migration energy: 0.70 eV
Adatom formation energy: 0.50 eV
Surface site density: 6.8 nm^-2
Adatom diffusivity D: 9.098e+06 nm2/s
Adatom density n0: 8.832e-03 nm^-2
Initial critical radius: 20.0 nm
Initial island density: 1.0e+10 cm^-2
Screening radius xi: 56.4 nm
Logarithm Lam (held fixed): 1.037
Capillary length ell: 0.954 nm
Coarsening constant K: 5.307e+03 nm4/s
t = 60 s: Rc = 23.3 nm, mean R = 24.1 nm, density = 6.33e+09 cm^-2
t = 600 s: Rc = 35.0 nm, mean R = 36.2 nm, density = 1.86e+09 cm^-2
t = 3600 s: Rc = 53.5 nm, mean R = 55.4 nm, density = 5.21e+08 cm^-2
Mean R at 600 s with varying logarithms: 36.0 nm
Young modulus: 103 GPa; Poisson ratio: 0.26
Misfit strain: 0.042
Strain energy of flat film: 34.8 meV/atom
Small-slope relaxation: 24.3 meV/atom
n0 factor from relaxation: 0.724
Capillary energy at Rc0: 3.59 meV/atom
Elastic repulsion at start: 0.79 meV/atom
Repulsion / capillary energy: 0.219
Linearization: ell/Rc0 = 0.0477
Diffusion transient xi^2/D: 3.50e-04 s
Coarsening time Rc0^4/K: 30.1 s
Adatoms / atoms in islands: 3.22e-04
K factor, cap energy 5% above film: 1.363
K factor, height/radius 0.2 not 0.4: 1.081
Relaxation with 30% Si mixed in: 11.9 meV/atom
K factor for 0.1 eV lower activation: 3.78
```
